# The Largest Silicon Hemisphere a Discharging Oxide Capacitor Can Melt: test program

```python
"""Upper bound on the silicon hemisphere melted by a capacitor discharge.

Result under test: r_max = (3 C V^2 / (4 pi u_m))^(1/3), where C is the
capacitance, V its initial voltage and u_m the energy per volume needed to
take silicon from room temperature to liquid at the melting point.
Heat flow, energy sharing and heat-capacity corrections are sized as well.
Silicon and oxide data are rough typical values. SI units inside the program.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

kB, eV, pi = const.k, const.e, np.pi

# Circuit and rough material inputs
capacitance = 10e-12
voltage = 4.0
T_room, T_melt = 300.0, 1700.0
atom_density = 5.0e28
latent_atom = 0.52 * eV
debye_temperature = 640.0
k_room, k_liquid = 150.0, 50.0     # solid conductivity falls as 1/T
oxide_thickness, oxide_permittivity = 4e-9, 3.9
substrate_resistivity = 1e-4       # ohm m, equal to 0.01 ohm cm


def hemisphere_radius(energy, energy_density):
    return (3 * energy / (2 * pi * energy_density)) ** (1 / 3)


stored = 0.5 * capacitance * voltage**2
sensible_atom = 3 * kB * (T_melt - T_room)
price_atom = sensible_atom + latent_atom
u_solid = atom_density * sensible_atom
u_melt = atom_density * price_atom
u_latent = u_melt - u_solid
r_max = hemisphere_radius(stored, u_melt)

# Test: heat released by a nonlinear conductor; time is in units of R*C


def discharge(_, state):
    v = state[0]
    current = v + 0.3 * v**3
    return [-current, v * current]


run = solve_ivp(discharge, (0, 20), [voltage, 0.0], rtol=1e-9, atol=1e-11)
released = capacitance * run.y[1, -1]
assert abs(released / stored - 1) < 1e-6

# Test: pay for atoms of a half crystal one by one, at a smaller capacitance
lattice = (8 / atom_density) ** (1 / 3)
reduction = 1e-4
atoms_paid = int(reduction * stored / price_atom)
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
basis = np.vstack([fcc, fcc + 0.25])
span = np.arange(-18, 18)
grid = np.array(np.meshgrid(span, span, np.arange(0, 18),
                            indexing="ij")).reshape(3, -1).T
sites = (grid[:, None, :] + basis[None, :, :]).reshape(-1, 3)
sites = sites + np.array([0.13, 0.07, 0.125])
distance = np.sort(np.sqrt((sites**2).sum(axis=1)))
r_counted = lattice * distance[atoms_paid - 1] / reduction ** (1 / 3)
assert distance[atoms_paid - 1] < 17
assert abs(r_counted / r_max - 1) < 0.005

# Test: classical heat capacity against a Debye solid


def debye_energy(T):
    x_top = debye_temperature / T
    integral = quad(lambda x: x**3 / np.expm1(x), 0, x_top)[0]
    return 9 * kB * T * integral / x_top**3


debye_sensible = debye_energy(T_melt) - debye_energy(T_room)
r_debye = hemisphere_radius(
    stored, atom_density * (debye_sensible + latent_atom))
assert abs(r_debye / r_max - 1) < 0.01

# Finite-volume heat flow in hemispherical shells under an insulating plane
cells, cells_in_rmax = 360, 30
edges = np.arange(cells + 1.0)
shell_volume = 2 * pi / 3 * np.diff(edges**3)
face_area = 2 * pi * edges[1:-1] ** 2


def conduction_rate(potential):
    """Heat gain per volume, for a cell width of one."""
    flow = face_area * (potential[:, :-1] - potential[:, 1:])
    gain = np.zeros_like(potential)
    gain[:, :-1] -= flow
    gain[:, 1:] += flow
    return gain / shell_volume


# Test: short-time heat loss of a uniformly hot hemisphere, constant D
heat = np.zeros((1, cells))
heat[0, :cells_in_rmax] = 1.0
start_heat = (heat[0] * shell_volume).sum()
loss_steps, step_size = 144, 0.25
for _ in range(loss_steps):
    heat = heat + step_size * conduction_rate(heat)
inside = (heat[0] * shell_volume)[:cells_in_rmax].sum()
loss_numeric = 1 - inside / start_heat
s = np.sqrt(loss_steps * step_size) / cells_in_rmax
loss_formula = (3 * s - 2 * s**3) / np.sqrt(pi)
assert abs(loss_numeric / loss_formula - 1) < 0.01

# Melting with heat loss, for several source radii at once
heat_capacity = 3 * kB * atom_density
D_room = k_room / heat_capacity
D_hot = k_room * T_room / T_melt / heat_capacity
width = r_max / cells_in_rmax
source_cells = np.arange(9, 31, 3)
source = (np.arange(cells)[None, :] < source_cells[:, None]).astype(float)
source /= (source * shell_volume).sum(axis=1)[:, None] * width**3


def melt_radii(resistance):
    """Largest liquid-equivalent radius and peak temperature per source."""
    energy_time = resistance * capacitance / 2
    dt = min(0.25 * width**2 / D_room, energy_time / 20)
    steps = int(np.ceil(6 * energy_time / dt))
    h = np.zeros((len(source_cells), cells))
    volume = np.zeros(len(source_cells))
    peak = np.full(len(source_cells), T_room)
    for i in range(steps):
        T_solid = T_room + np.minimum(h, u_solid) / heat_capacity
        excess = np.maximum(h - u_melt, 0) / heat_capacity
        potential = k_room * T_room * np.log(T_solid / T_room)
        potential += k_liquid * excess
        pulse = stored * np.exp(-i * dt / energy_time)
        pulse *= -np.expm1(-dt / energy_time)
        h = h + dt / width**2 * conduction_rate(potential) + pulse * source
        if i % 5 == 0 or i == steps - 1:
            liquid = np.clip((h - u_solid) / u_latent, 0, 1)
            volume = np.maximum(volume, liquid @ shell_volume * width**3)
            hottest = h.max(axis=1)
            T_now = (T_room + np.minimum(hottest, u_solid) / heat_capacity
                     + np.maximum(hottest - u_melt, 0) / heat_capacity)
            peak = np.maximum(peak, T_now)
    return (3 * volume / (2 * pi)) ** (1 / 3), peak


resistances = [0.01, 1.0, 10.0, 100.0]
results = []
for resistance in resistances:
    radii, peaks = melt_radii(resistance)
    assert np.all(radii <= r_max * (1 + 1e-9))
    best = int(np.argmax(radii))
    results.append((radii[best], source_cells[best] * width, peaks[best]))
best_radii = np.array([row[0] for row in results])
assert best_radii[0] > 0.97 * r_max
assert np.all(np.diff(best_radii) < 0)

# Test: spreading resistance, summed over hemispherical shells
spreading = substrate_resistivity / (2 * pi * r_max)
shell_sum = quad(lambda q: substrate_resistivity / (2 * pi * (r_max * q)**2)
                 * r_max, 1, np.inf)[0]
assert abs(shell_sum / spreading - 1) < 1e-7

# Sizes of neglected effects
loss_target = 0.10
s_target = min(root.real for root in np.roots(
    [-2, 0, 3, -loss_target * np.sqrt(pi)])
    if abs(root.imag) < 1e-10 and root.real > 0)
time_hot = (s_target * r_max) ** 2 / D_hot
time_room = (s_target * r_max) ** 2 / D_room
hold_voltage = 1.0
r_hold = hemisphere_radius(
    0.5 * capacitance * (voltage**2 - hold_voltage**2), u_melt)
r_heat = hemisphere_radius(stored, u_melt + 0.1 * u_solid)
r_half = hemisphere_radius(stored / 2, u_melt)
r_unmelted = hemisphere_radius(stored, u_solid)
u_for_170 = 3 * stored / (2 * pi * (170e-9) ** 3)
area = capacitance * oxide_thickness / (oxide_permittivity * const.epsilon_0)
field = voltage / oxide_thickness


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


show("Capacitance", capacitance * 1e12, "pF")
show("Initial voltage", voltage, "V")
show("Oxide thickness (rough)", oxide_thickness * 1e9, "nm")
show("Oxide relative permittivity (rough)", oxide_permittivity, "(no unit)")
show("Oxide field", field / 1e8, "MV/cm")
show("Capacitor area", area * 1e12, "um2")
show("Room temperature", T_room, "K")
show("Melting temperature (rough)", T_melt, "K")
show("Silicon atom density (rough)", atom_density / 1e6, "cm^-3")
show("Latent heat per atom (rough)", latent_atom / eV, "eV")
show("Sensible heat per atom", sensible_atom / eV, "eV")
show("Total price per atom", price_atom / eV, "eV")
show("Stored energy", stored * 1e12, "pJ")
show("Nonlinear discharge, released energy", released * 1e12, "pJ", 6)
show("Sensible heat density", u_solid / 1e9, "kJ/cm3")
show("Latent heat density", u_latent / 1e9, "kJ/cm3")
show("Total melting energy density", u_melt / 1e9, "kJ/cm3")
show("Atoms melted at the bound", stored / price_atom, "atoms")
show("Melted volume at the bound", stored / u_melt * 1e18, "um3")
show("MAXIMUM MELTED RADIUS", r_max * 1e9, "nm")
show("Radius from lattice atom count", r_counted * 1e9, "nm")
show("Energy density that would give 170 nm", u_for_170 / 1e9, "kJ/cm3")
show("Radius heated to melting point, still solid", r_unmelted * 1e9, "nm")
show("Debye temperature (rough)", debye_temperature, "K")
show("Debye sensible heat per atom", debye_sensible / eV, "eV")
show("Radius with Debye heat", r_debye * 1e9, "nm")
show("Radius with 10% more sensible heat", r_heat * 1e9, "nm")
show("Radius if 1 V remains on capacitor", r_hold * 1e9, "nm")
show("Radius that half the energy can melt", r_half * 1e9, "nm")
show("Substrate resistivity (rough)", substrate_resistivity * 100, "ohm cm")
show("Spreading resistance outside r_max", spreading, "ohm")
show("RC time with that resistance", spreading * capacitance * 1e9, "ns")
show("Solid conductivity at 300 K (rough)", k_room, "W/(m K)")
show("Liquid conductivity (rough)", k_liquid, "W/(m K)")
show("Diffusivity at 300 K", D_room * 1e4, "cm2/s", 3)
show("Solid diffusivity at melting", D_hot * 1e4, "cm2/s", 3)
show("Time for 10% heat loss, 300 K diffusivity", time_room * 1e12, "ps", 3)
show("Time for 10% heat loss, hot diffusivity", time_hot * 1e12, "ps", 3)
show("Heat-loss test, numerical fraction", loss_numeric, "(no unit)")
show("Heat-loss test, formula fraction", loss_formula, "(no unit)")
print("Best of tried sources: R; RC; liquid-equivalent radius; source radius; peak T")
for resistance, (radius, source_radius, peak) in zip(resistances, results):
    print(f"  {resistance:g} ohm; {resistance * capacitance * 1e12:g} ps; "
          f"{radius * 1e9:.1f} nm; {source_radius * 1e9:.1f} nm; {peak:.0f} K")
print("all tests passed")
```

Printed output:

```
Capacitance: 10 pF
Initial voltage: 4 V
Oxide thickness (rough): 4 nm
Oxide relative permittivity (rough): 3.9 (no unit)
Oxide field: 10 MV/cm
Capacitor area: 1158 um2
Room temperature: 300 K
Melting temperature (rough): 1700 K
Silicon atom density (rough): 5e+22 cm^-3
Latent heat per atom (rough): 0.52 eV
Sensible heat per atom: 0.3619 eV
Total price per atom: 0.8819 eV
Stored energy: 80 pJ
Nonlinear discharge, released energy: 80 pJ
Sensible heat density: 2.899 kJ/cm3
Latent heat density: 4.166 kJ/cm3
Total melting energy density: 7.065 kJ/cm3
Atoms melted at the bound: 5.662e+08 atoms
Melted volume at the bound: 0.01132 um3
MAXIMUM MELTED RADIUS: 175.5 nm
Radius from lattice atom count: 175.5 nm
Energy density that would give 170 nm: 7.775 kJ/cm3
Radius heated to melting point, still solid: 236.2 nm
Debye temperature (rough): 640 K
Debye sensible heat per atom: 0.3483 eV
Radius with Debye heat: 176.4 nm
Radius with 10% more sensible heat: 173.2 nm
Radius if 1 V remains on capacitor: 171.8 nm
Radius that half the energy can melt: 139.3 nm
Substrate resistivity (rough): 0.01 ohm cm
Spreading resistance outside r_max: 90.68 ohm
RC time with that resistance: 0.9068 ns
Solid conductivity at 300 K (rough): 150 W/(m K)
Liquid conductivity (rough): 50 W/(m K)
Diffusivity at 300 K: 0.724 cm2/s
Solid diffusivity at melting: 0.128 cm2/s
Time for 10% heat loss, 300 K diffusivity: 1.49 ps
Time for 10% heat loss, hot diffusivity: 8.45 ps
Heat-loss test, numerical fraction: 0.3292 (no unit)
Heat-loss test, formula fraction: 0.3295 (no unit)
Best of tried sources: R; RC; liquid-equivalent radius; source radius; peak T
  0.01 ohm; 0.1 ps; 174.5 nm; 175.5 nm; 1700 K
  1 ohm; 10 ps; 161.5 nm; 175.5 nm; 1700 K
  10 ohm; 100 ps; 139.1 nm; 140.4 nm; 3855 K
  100 ohm; 1000 ps; 97.3 nm; 52.7 nm; 7719 K
all tests passed
```
